# How orthogonalisation lets a closed-shell adsorbate lower a metal work function: test program

```python
"""Pauli push-back at a metal surface.

Result under test: two filled orbitals a (metal) and b (adsorbate), overlap S,
change the summed density 2a^2+2b^2 by
    dn = 2/(1-S^2) * [S^2 (a^2+b^2) - 2 S a b],
which integrates to zero, is negative where |ln(a/b)| < arccosh(1/S), and for
1s-type tails moves electrons towards the softer orbital. The work-function
change is e^2 M/(eps0 A), with M the integral of z*dn and A the area per pair.
Symbols: ka, kb = amplitude decay constants (1/nm); d = centre distance (nm);
z = height above the centre of the metal orbital (nm). Energies are in eV.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9              # V nm
COULOMB = E_OVER_EPS0 / (4 * math.pi)                      # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9    # nm


def decay(binding_energy):
    return math.sqrt(binding_energy / H2M)


def A_int(n, p):
    """Integral of x^n exp(-p x) from 1 to infinity."""
    return math.exp(-p) * sum(math.factorial(n) / math.factorial(k)
                              / p**(n - k + 1) for k in range(n + 1))


def B_int(n, q):
    """Integral of x^n exp(q x) from -1 to 1, as a convergent series."""
    return sum((1 + (-1)**(n + k)) / (n + k + 1) * q**k / math.factorial(k)
               for k in range(80))


def closed_pair(ka, kb, d):
    """Overlap, centre of the overlap charge, and electron moment M."""
    p, q = (ka + kb) * d / 2, (kb - ka) * d / 2
    base = A_int(2, p) * B_int(0, q) - A_int(0, p) * B_int(2, q)
    skew = A_int(3, p) * B_int(1, q) - A_int(1, p) * B_int(3, q)
    S = (ka * kb)**1.5 * d**3 / 4 * base
    offset = d / 2 * skew / base
    return S, d / 2 + offset, -4 * S**2 / (1 - S**2) * offset


def orbital(k, r):
    return math.sqrt(k**3 / math.pi) * np.exp(-k * r)


def filled_density(columns):
    q_matrix, _ = np.linalg.qr(columns)
    return 2 * np.sum(q_matrix**2, axis=1)


def explicit_pair(ka, kb, d):
    """Orthogonalise the sampled orbitals on a spheroidal quadrature grid."""
    x, wx = np.polynomial.legendre.leggauss(300)
    y, wy = np.polynomial.legendre.leggauss(200)
    span = 40 / (min(ka, kb) * d)
    xi = 1 + span * (x + 1) / 2
    X, Y = np.meshgrid(xi, y, indexing="ij")
    weight = (2 * math.pi * (d / 2)**3 * (X**2 - Y**2)
              * np.outer(wx * span / 2, wy)).ravel()
    ra, rb = (d / 2 * (X + Y)).ravel(), (d / 2 * (X - Y)).ravel()
    z = (d / 2 * (1 + X * Y)).ravel()
    a, b = orbital(ka, ra), orbital(kb, rb)
    columns = np.sqrt(weight)[:, None] * np.column_stack([a, b])
    change = filled_density(columns) - 2 * np.sum(columns**2, axis=1)
    return dict(a=a, b=b, ra=ra, z=z, weight=weight, columns=columns,
                change=change, S=columns[:, 0] @ columns[:, 1],
                M=np.sum(z * change))


# Closed forms against explicit orthogonalisation, including both signs.
for phi_t, ion_t, d_t in [(4.5, 12, .3), (4.5, 12, .2), (3, 9, .5),
                          (5, 6, .25), (12, 4.5, .3), (6, 6, .3)]:
    ka_t, kb_t = decay(phi_t), decay(ion_t)
    S_t, _, M_t = closed_pair(ka_t, kb_t, d_t)
    ex = explicit_pair(ka_t, kb_t, d_t)
    assert abs(ex["S"] - S_t) < 1e-8
    assert abs(ex["M"] - M_t) < 1e-8
    assert abs(np.sum(ex["change"])) < 1e-8
    if ion_t > phi_t:
        assert ex["M"] < 0
    elif ion_t < phi_t:
        assert ex["M"] > 0
    else:
        assert abs(ex["M"]) < 1e-8

# Rough example inputs.
phi, ionisation, d, area = 4.5, 12.0, 0.30, 0.25
ka, kb = decay(phi), decay(ionisation)
S, overlap_centre, M = closed_pair(ka, kb, d)
shift = E_OVER_EPS0 * M / area
ex = explicit_pair(ka, kb, d)

# The local density formula and the exact boundary of the depleted region.
a, b, weight = ex["a"], ex["b"], ex["weight"]
formula = 2 / (1 - S**2) * (S**2 * (a**2 + b**2) - 2 * S * a * b) * weight
assert np.max(np.abs(formula - ex["change"])) < 1e-10
significant = np.abs(ex["change"]) > 1e-12
inside = np.abs(np.log(a / b)) < np.arccosh(1 / S)
assert np.array_equal(inside[significant], ex["change"][significant] < 0)
expelled = -np.sum(ex["change"][ex["change"] < 0])

# Mixing filled orbitals with each other cannot alter the density, as long as
# all the resulting combinations stay filled.
mixed = ex["columns"] @ np.array([[1.3, -0.4], [0.7, 0.9]])
assert np.allclose(filled_density(mixed), filled_density(ex["columns"]),
                   atol=1e-12)

# Density at the point on the axis where the two amplitudes are equal.
log_norm = 1.5 * math.log(ka / kb)
crossing = (log_norm + kb * d) / (ka + kb)
half_width = math.acosh(1 / S) / (ka + kb)
left, right = crossing - half_width, crossing + half_width
assert 0 < left < right < d
amps = np.array([orbital(ka, crossing), orbital(kb, d - crossing)])
overlap_matrix = np.array([[1, ex["S"]], [ex["S"], 1]])
ratio_filled = (2 * amps @ np.linalg.solve(overlap_matrix, amps)
                / (2 * np.sum(amps**2)))
bond = np.ones(2)
ratio_bond = (2 * (bond @ amps)**2 / (bond @ overlap_matrix @ bond)
              / np.sum(amps**2))
assert abs(ratio_filled - 1 / (1 + S)) < 1e-8
assert ratio_filled < 1 < ratio_bond

# A metal with many filled states reduces exactly to independent pairs.
x = np.linspace(-3, 1.2, 420)
step = x[1] - x[0]
well = np.where(x < 0, -13.5, 0.0)
_, metal = eigh_tridiagonal(well + 2 * H2M / step**2,
                            np.full(x.size - 1, -H2M / step**2),
                            select="i", select_range=(0, 10))
guests, _ = np.linalg.qr(np.column_stack(
    [np.exp(-((x - c) / 0.12)**2) for c in (0.15, 0.32)]))
U, singular, Vt = np.linalg.svd(metal.T @ guests, full_matrices=False)
partners, rotated = metal @ U, guests @ Vt.T
pair_sum = np.sum(2 / (1 - singular**2) * (
    singular**2 * (partners**2 + rotated**2)
    - 2 * singular * partners * rotated), axis=1)
direct = (filled_density(np.hstack([metal, guests]))
          - 2 * np.sum(metal**2, axis=1) - 2 * np.sum(guests**2, axis=1))
assert singular[0] > 0.01
assert np.allclose(pair_sum, direct, atol=1e-11)

# Plane-integrated density, then Poisson's equation by two integrations.
z = np.linspace(-1.0, 1.3, 1151)
t, wt = np.polynomial.legendre.leggauss(160)
t, wt = (t + 1) / 2, wt / 2
rho = 1.2 * t**2
ring = 2 * math.pi * rho * 2.4 * t * wt
a_grid = orbital(ka, np.sqrt(z[:, None]**2 + rho**2))
b_grid = orbital(kb, np.sqrt((z[:, None] - d)**2 + rho**2))
plane_change = ((a_grid + b_grid)**2 / (1 + S)
                + (a_grid - b_grid)**2 / (1 - S)
                - 2 * a_grid**2 - 2 * b_grid**2) @ ring
field_integral = cumulative_trapezoid(plane_change, z, initial=0)
potential_step = E_OVER_EPS0 / area * trapezoid(field_integral, z)
poisson_shift = -potential_step
assert abs(trapezoid(plane_change, z)) < 2e-5
assert abs(poisson_shift / shift - 1) < 3e-3
metal_side = z <= d / 2 + 1e-9
side_gain = trapezoid(plane_change[metal_side], z[metal_side])

# Conductor screening: charge below the image plane counts at that plane.
image_planes = (0.0, 0.05, 0.10, 0.15)
screened = [E_OVER_EPS0 / area * trapezoid(np.maximum(z, plane)
            * plane_change, z) for plane in image_planes]

# Polarisability of a 1s electron from its first-order wave equation.
r = sp.symbols("r", positive=True)
response = -(r + r**2 / 2) * sp.exp(-r)
residual = (-(sp.diff(response, r, 2) + 2 * sp.diff(response, r) / r
              - 2 * response / r**2) / 2 - response / r + response / 2
            + r * sp.exp(-r))
assert sp.simplify(residual) == 0
alpha_unit = float(-sp.Rational(8, 3) * sp.integrate(
    sp.expand(r**3 * response * sp.exp(-r)), (r, 0, sp.oo)))
alpha = 2 * alpha_unit / (kb**4 * BOHR)                     # nm^3, two electrons


def square_dipole_sum(n):
    i = np.arange(-n, n + 1)
    squared = (i[:, None]**2 + i[None, :]**2).astype(float)
    squared[n, n] = np.inf
    return np.sum(squared**-1.5) + 4 * math.sqrt(2) / (n + 0.5)


lattice_sum = square_dipole_sum(300)
assert abs(lattice_sum - square_dipole_sum(150)) < 1e-3
spacing = math.sqrt(area)
depolarisation = 1 + alpha * lattice_sum / spacing**3

# Real ionisation margin and the contrasting case of an empty metal orbital.
# The coefficient mix leaves out the overlap term -S<b|Va|b>, which is of the
# same order as the coupling. With that term it would be about 0.031 and the
# work-function change about -0.18 eV, so both values below are too large.
image_energy = COULOMB / (4 * d)
margin = ionisation - phi - image_energy
thermal = const.k * 77 / const.e
coupling = np.sum(weight * a * b * (-2 * phi / (ka * ex["ra"])))
mix = coupling / (phi - ionisation)
norm = 1 + 2 * mix * S + mix**2
empty_M = 2 * (d + 2 * mix * S * overlap_centre) / norm - 2 * d
empty_shift = E_OVER_EPS0 * empty_M / area
neighbour_metal = closed_pair(ka, ka, spacing)[0]
neighbour_guest = closed_pair(kb, kb, spacing)[0]
neighbour_cross = closed_pair(ka, kb, math.hypot(spacing, d))[0]

print(f"Input work function (rough, tungsten): {phi:.1f} eV")
print(f"Input adsorbate ionisation energy (rough): {ionisation:.1f} eV")
print(f"Input distance of orbital centres: {d:.2f} nm")
print(f"Input area per contact pair: {area:.2f} nm^2")
print(f"Constant e/eps0: {E_OVER_EPS0:.4f} V nm")
print(f"Metal decay constant: {ka:.3f} 1/nm")
print(f"Adsorbate decay constant: {kb:.3f} 1/nm")
print(f"Spheroidal parameter p: {(ka + kb) * d / 2:.4f} (no unit)")
print(f"Spheroidal parameter q: {(kb - ka) * d / 2:.4f} (no unit)")
print(f"Overlap S: {S:.5f} (no unit)")
print(f"Overlap charge removed and returned: "
      f"{4 * S**2 / (1 - S**2):.5f} electrons")
print(f"Net electrons expelled from depleted region: {expelled:.5f}")
print(f"Total electron-number change: {np.sum(ex['change']):.1e}")
print(f"Equal-amplitude point on axis: {crossing:.4f} nm")
print(f"Depleted interval on axis: {left:.4f} to {right:.4f} nm")
print(f"Density ratio there, both orbitals filled: {ratio_filled:.4f}")
print(f"Density ratio there, one bonding pair only: {ratio_bond:.4f}")
print(f"Centre of overlap charge: {overlap_centre:.4f} nm")
print(f"Midpoint of orbital centres: {d / 2:.4f} nm")
print(f"Electron moment M: {M:.6f} nm")
print(f"Outward electric dipole: "
      f"{-M * const.e * 1e-9 * const.c / 1e-21:.4f} debye")
print(f"Work-function change, bare pair model: {shift:.4f} eV")
print(f"Same change from Poisson integration: {poisson_shift:.4f} eV")
print(f"Resulting work function, bare pair model: {phi + shift:.3f} eV")
print(f"Electrons gained on metal side of midplane: {side_gain:.5f}")
for d_t in (0.26, 0.34):
    print(f"Change for distance {d_t:.2f} nm: "
          f"{E_OVER_EPS0 * closed_pair(ka, kb, d_t)[2] / area:.4f} eV")
for ion_t in (4.5, 8.0, 16.0):
    print(f"Change for ionisation energy {ion_t:.1f} eV: "
          f"{E_OVER_EPS0 * closed_pair(ka, decay(ion_t), d)[2] / area:.4f} eV")
for plane, value in zip(image_planes, screened):
    print(f"Screened change, image plane at {plane:.2f} nm: {value:.4f} eV")
print(f"Adsorbate pair polarisability volume: {alpha:.6f} nm^3")
print(f"Square-lattice dipole sum: {lattice_sum:.4f} (no unit)")
print(f"Depolarisation divisor, point dipoles on adsorbates only: {depolarisation:.4f} (no unit)")
print(f"Bare change after depolarisation: {shift / depolarisation:.4f} eV")
print(f"Neighbour overlap, metal-metal: {neighbour_metal:.5f} (no unit)")
print(f"Neighbour overlap, adsorbate-adsorbate: {neighbour_guest:.5f} (no unit)")
print(f"Neighbour overlap, metal-adsorbate: {neighbour_cross:.5f} (no unit)")
print(f"Image attraction of an adsorbate hole: {image_energy:.3f} eV")
print(f"Margin against real ionisation: {margin:.3f} eV")
print(f"Thermal energy at 77 K: {thermal:.5f} eV")
print(f"If metal orbital were empty, coupling: {coupling:.4f} eV")
print(f"If metal orbital were empty, mixing without overlap term: {mix:.4f} (no unit)")
print(f"If metal orbital were empty, overestimated change from this mixing: {empty_shift:.4f} eV")
print("no test failed")
```

Printed output:

```
Input work function (rough, tungsten): 4.5 eV
Input adsorbate ionisation energy (rough): 12.0 eV
Input distance of orbital centres: 0.30 nm
Input area per contact pair: 0.25 nm^2
Constant e/eps0: 18.0951 V nm
Metal decay constant: 10.868 1/nm
Adsorbate decay constant: 17.747 1/nm
Spheroidal parameter p: 4.2923 (no unit)
Spheroidal parameter q: 1.0319 (no unit)
Overlap S: 0.16387 (no unit)
Overlap charge removed and returned: 0.11037 electrons
Net electrons expelled from depleted region: 0.04848
Total electron-number change: 3.5e-13
Equal-amplitude point on axis: 0.1604 nm
Depleted interval on axis: 0.0732 to 0.2475 nm
Density ratio there, both orbitals filled: 0.8592
Density ratio there, one bonding pair only: 1.7184
Centre of overlap charge: 0.2042 nm
Midpoint of orbital centres: 0.1500 nm
Electron moment M: -0.005986 nm
Outward electric dipole: 0.2875 debye
Work-function change, bare pair model: -0.4333 eV
Same change from Poisson integration: -0.4333 eV
Resulting work function, bare pair model: 4.067 eV
Electrons gained on metal side of midplane: 0.02088
Change for distance 0.26 nm: -0.7157 eV
Change for distance 0.34 nm: -0.2525 eV
Change for ionisation energy 4.5 eV: -0.0000 eV
Change for ionisation energy 8.0 eV: -0.4455 eV
Change for ionisation energy 16.0 eV: -0.3609 eV
Screened change, image plane at 0.00 nm: -0.3071 eV
Screened change, image plane at 0.05 nm: -0.2038 eV
Screened change, image plane at 0.10 nm: -0.0884 eV
Screened change, image plane at 0.15 nm: 0.0065 eV
Adsorbate pair polarisability volume: 0.001714 nm^3
Square-lattice dipole sum: 9.0336 (no unit)
Depolarisation divisor, point dipoles on adsorbates only: 1.1239 (no unit)
Bare change after depolarisation: -0.3855 eV
Neighbour overlap, metal-metal: 0.07106 (no unit)
Neighbour overlap, adsorbate-adsorbate: 0.00506 (no unit)
Neighbour overlap, metal-adsorbate: 0.01110 (no unit)
Image attraction of an adsorbate hole: 1.200 eV
Margin against real ionisation: 6.300 eV
Thermal energy at 77 K: 0.00664 eV
If metal orbital were empty, coupling: -0.6880 eV
If metal orbital were empty, mixing without overlap term: 0.0917 (no unit)
If metal orbital were empty, overestimated change from this mixing: -0.7532 eV
no test failed
```
